# Minimum dopant diffusivity under local interstitial-vacancy equilibrium: a program that tests the result

```python
# Result under test: with local interstitial-vacancy equilibrium (s*v = 1),
#   D/D* = f*s + (1-f)/s has minimum 2*sqrt(f(1-f)) at s = sqrt((1-f)/f).
# s, v : interstitial and vacancy concentrations over their equilibrium values
# f    : interstitial-mediated fraction of the equilibrium dopant diffusivity
# D, D*: dopant diffusivity at given s, v and at s = v = 1
# The independent road is a kinetic model with three dopant states:
# substitutional (immobile), interstitial pair and vacancy pair (both mobile).
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import block_diag
from scipy.optimize import minimize_scalar


def reaction_matrix(s, v, a, b, cross=True):
    """Rates between dopant states; a, b are equilibrium pair ratios."""
    r_i, r_v = 1.0, 0.5                  # pair dissociation rates
    x_i, x_v = (0.7, 0.4) if cross else (0.0, 0.0)  # opposite-defect capture
    up_i, down_i = a * (r_i * s + x_i), r_i + x_i * v
    up_v, down_v = b * (r_v * v + x_v), r_v + x_v * s
    return np.array([[-up_i - up_v, down_i, down_v],
                     [up_i, -down_i, 0.0],
                     [up_v, 0.0, -down_v]])


def pair_diffusivities(f, a, b):
    """Pair diffusivities that give interstitial fraction f."""
    return np.array([0.0, 1e-5 * f / a, 1e-5 * (1 - f) / b])


def kinetic_diffusivity(f, s, v, a=1e-5, b=2e-5, cross=True):
    """Long-wave decay rate of a dopant ripple, divided by q squared."""
    q2 = 1e-3
    matrix = reaction_matrix(s, v, a, b, cross)
    matrix = matrix - q2 * np.diag(pair_diffusivities(f, a, b))
    return -np.max(np.linalg.eigvals(matrix).real) / q2


def kinetic_ratio(f, s, v, cross=True):
    return (kinetic_diffusivity(f, s, v, cross=cross)
            / kinetic_diffusivity(f, 1.0, 1.0, cross=cross))


def minimum_formula(f):
    return 2 * np.sqrt(f * (1 - f)), np.sqrt((1 - f) / f)


def kinetic_minimum(f, product=1.0, cross=True):
    fit = minimize_scalar(
        lambda u: kinetic_ratio(f, np.exp(u), product * np.exp(-u), cross),
        bounds=(-5, 5), method="bounded", options={"xatol": 1e-6})
    return fit.fun, np.exp(fit.x)


# Minimum and its position, from the kinetic model
minimum_rows = []
for f in (0.02, 0.5, 0.95):
    g_num, s_num = kinetic_minimum(f)
    g_min, s_min = minimum_formula(f)
    assert abs(g_num / g_min - 1) < 3e-3
    assert abs(s_num / s_min - 1) < 1e-2   # flat minimum limits the position
    for factor in (0.3, 0.8, 2.0, 4.0):
        s = factor * s_min
        shape = g_min * np.cosh(np.log(factor))
        assert abs(kinetic_ratio(f, s, 1 / s) / shape - 1) < 3e-3
    s_back = (1 - f) / f
    assert abs(kinetic_ratio(f, s_back, 1 / s_back) - 1) < 3e-3
    minimum_rows.append((f, g_min, g_num, s_min, s_num))

# Away from s*v = 1: additive law needs absence of cross reactions
f_p = 0.95
additive = f_p * 10 + (1 - f_p) * 1
without_cross = kinetic_ratio(f_p, 10.0, 1.0, cross=False)
with_cross = kinetic_ratio(f_p, 10.0, 1.0, cross=True)
assert abs(without_cross / additive - 1) < 3e-3
assert abs(with_cross / additive - 1) > 0.1
g_double, s_double = kinetic_minimum(f_p, product=2.0, cross=False)
assert abs(g_double / (2 * np.sqrt(2 * f_p * (1 - f_p))) - 1) < 3e-3
assert abs(s_double / np.sqrt(2 * (1 - f_p) / f_p) - 1) < 1e-2

# A finite paired fraction lowers the diffusivity
a_big, b_big = 0.05, 0.10
d_big = pair_diffusivities(f_p, a_big, b_big)
expected = (a_big * d_big[1] + b_big * d_big[2]) / (1 + a_big + b_big)
assert abs(kinetic_diffusivity(f_p, 1, 1, a_big, b_big) / expected - 1) < 1e-3

# Closed slab with non-uniform s: zero-flux dopant profile follows 1/g
cells, length = 80, 200.0
x = (np.arange(cells) + 0.5) / cells
g_p, s_p = minimum_formula(f_p)
s_x = s_p * np.exp(np.cos(np.pi * x))
laplacian = (np.diag(-2 * np.ones(cells)) + np.diag(np.ones(cells - 1), 1)
             + np.diag(np.ones(cells - 1), -1))
laplacian[0, 0] = laplacian[-1, -1] = -1
laplacian *= (cells / length) ** 2
system = block_diag(*[reaction_matrix(s, 1 / s, 1e-5, 2e-5) for s in s_x])
system += np.kron(laplacian, np.diag(pair_diffusivities(f_p, 1e-5, 2e-5)))
system[0, :] = 0.0
system[0, 0] = 1.0                      # fixes the free normalization
rhs = np.zeros(3 * cells)
rhs[0] = 1.0
dopant = np.linalg.solve(system, rhs)[::3]
weighted = dopant * (f_p * s_x + (1 - f_p) / s_x)
pileup = dopant.max() / dopant.min()
assert weighted.max() / weighted.min() - 1 < 1e-2
assert pileup > 1.4


# Recombination kinetics, in units C_I* = 1, C_V* = 100, k = 1
def recombination(t, c):
    rate = c[0] * c[1] - 100.0
    return [-rate, -rate]


def evolve(start, time):
    run = solve_ivp(recombination, (0, time), start, method="LSODA",
                    rtol=1e-10, atol=1e-12)
    assert run.success
    return run.y[:, -1]


damaged = evolve([1000.0, 100.0], 0.1)
final_product = damaged[0] * damaged[1] / 100.0
assert abs(final_product - 1) < 1e-5
assert abs(damaged[0] - damaged[1] - 900.0) < 1e-5
c_i, c_v = s_p, 100.0 / s_p
shift = 0.01 * c_i
relaxed = evolve([c_i + shift, c_v], 1 / (c_i + c_v))
assert abs((relaxed[0] - c_i) / shift - np.exp(-1)) < 5e-3

# Phosphorus marker in silicon: rough typical inputs
temperature = 1273.0                    # K
kT = constants.k * temperature / constants.e   # eV
D_star, anneal = 1e-14, 3600.0          # cm2/s, s
CI_eq, CV_eq = 1e12, 1e14               # cm^-3
D_I, D_V = 5e-6, 1e-7                   # cm2/s
radius, depth = 0.5, 3000.0             # nm
doping, n_i, sites = 1e17, 1e19, 5e22   # cm^-3
binding, neighbours = 1.0, 4            # eV, pair sites per dopant
cm_to_nm = 1e7

# Capture rate from the diffusion resistance outside an absorbing sphere
resistance = quad(lambda r: 1 / (4 * np.pi * r * r), 1, np.inf)[0]
assert abs(1 / resistance / (4 * np.pi) - 1) < 1e-8
k_rec = 4 * np.pi * radius / cm_to_nm * (D_I + D_V)
CI, CV = s_p * CI_eq, CV_eq / s_p
t_rec = 1 / (k_rec * (CI + CV))
inverse_L2 = k_rec * (CV / D_I + CI / D_V)
coupling = k_rec * np.array([[CV / D_I, CI / D_I], [CV / D_V, CI / D_V]])
assert abs(np.linalg.eigvals(coupling).real.max() / inverse_L2 - 1) < 1e-8
L_rec = cm_to_nm / np.sqrt(inverse_L2)
barrier_max = 2 * kT * np.log(depth / L_rec)
t_barrier = t_rec * np.exp(barrier_max / kT)
spread_eq = cm_to_nm * np.sqrt(2 * D_star * anneal)
spread_min = cm_to_nm * np.sqrt(2 * D_star * g_p * anneal)
paired = neighbours * (CI + CV) / sites * np.exp(binding / kT)
ratio_n = doping / (2 * n_i) + np.sqrt(1 + (doping / (2 * n_i)) ** 2)
s_off = 1.2 * s_p
nonuniform = (f_p * s_off + (1 - f_p) / s_off) / g_p - 1

# Vacancy-type model dopant under exponentially decaying supersaturation
f_m, s_start = 0.02, 1000.0
duration = np.log(s_start)              # in decay times, until s = 1
average = quad(lambda t: f_m * s_start * np.exp(-t)
               + (1 - f_m) * np.exp(t) / s_start, 0, duration)[0] / duration
closed = (f_m * (s_start - 1) + (1 - f_m) * (1 - 1 / s_start)) / duration
assert abs(average / closed - 1) < 1e-8
assert average > minimum_formula(f_m)[0]
t_grid = (np.arange(200000) + 0.5) / 200000 * duration
s_grid = s_start * np.exp(-t_grid)
retarded = np.mean(f_m * s_grid + (1 - f_m) / s_grid < 1)
assert abs(retarded - np.log((1 - f_m) / f_m) / duration) < 1e-4

# Bound on f from an observed retardation, by brute-force scan
r_obs = 0.3
f_scan = np.linspace(0.0005, 0.9995, 1999)
s_scan = np.logspace(-3, 3, 2001)
lowest = np.array([np.min(f * s_scan + (1 - f) / s_scan) for f in f_scan])
allowed = f_scan[lowest <= r_obs]
f_low = (1 - np.sqrt(1 - r_obs ** 2)) / 2
f_high = (1 + np.sqrt(1 - r_obs ** 2)) / 2
assert abs(allowed[allowed < 0.5].max() - f_low) < 1e-3
assert abs(allowed[allowed > 0.5].min() - f_high) < 1e-3
assert not np.any((allowed > f_low + 1e-3) & (allowed < f_high - 1e-3))

print("Minimum D/D* and its s: formula | kinetic model (no unit)")
for f, g0, g1, s0, s1 in minimum_rows:
    print(f"f={f:.2f}: D/D* {g0:.4f} | {g1:.4f}; s {s0:.4f} | {s1:.4f}")
print(f"s=10, v=1, f=0.95: additive law D/D* = {additive:.3f}")
print(f"  kinetics without cross reactions = {without_cross:.3f}")
print(f"  kinetics with cross reactions = {with_cross:.3f}")
print(f"s*v=2, no cross reactions: minimum D/D* = {g_double:.4f}")
print(f"Slab, s from s_min*e to s_min/e: C max/min = {pileup:.3f}")
print(f"Recombination from s=1000, v=1: final s = {damaged[0]:.2f}")
print(f"  final product s*v = {final_product:.6f}")
print("Phosphorus marker in silicon, rough inputs:")
print(f"T = {temperature:.0f} K, kT = {kT:.4f} eV, f = {f_p:.2f}")
print(f"D* = {D_star:.1e} cm2/s, anneal = {anneal:.0f} s")
print(f"C_I* = {CI_eq:.1e}, C_V* = {CV_eq:.1e} cm^-3")
print(f"D_I = {D_I:.1e}, D_V = {D_V:.1e} cm2/s")
print(f"capture radius = {radius:.1f} nm, marker depth = {depth:.0f} nm")
print(f"doping = {doping:.1e}, n_i = {n_i:.1e} cm^-3")
print(f"lattice sites = {sites:.1e} cm^-3")
print(f"pair binding = {binding:.1f} eV, pair sites = {neighbours}")
print(f"s_min = {s_p:.4f}, v = {1 / s_p:.3f}, D/D* = {g_p:.4f}")
print(f"D at minimum = {g_p * D_star:.3e} cm2/s")
print(f"C_I = {CI:.3e}, C_V = {CV:.3e} cm^-3")
print(f"retardation window: s from {(1 - f_p) / f_p:.4f} to 1")
print(f"spread sqrt(2Dt): equilibrium {spread_eq:.1f} nm")
print(f"spread sqrt(2Dt): at minimum {spread_min:.1f} nm")
print("Neglected effects for the marker:")
for f in (0.90, 0.99):
    g0, s0 = minimum_formula(f)
    print(f"if f = {f:.2f}: minimum D/D* = {g0:.4f} at s = {s0:.4f}")
print(f"recombination coefficient k = {k_rec:.3e} cm3/s")
print(f"recombination time, no barrier = {t_rec:.2e} s")
print(f"recovery length, no barrier = {L_rec:.0f} nm")
print(f"barrier making that length the depth = {barrier_max:.2f} eV")
print(f"recombination time at that barrier = {t_barrier:.2e} s")
print(f"paired dopant fraction = {paired:.1e}")
print(f"n/n_i - 1 = {100 * (ratio_n - 1):.2f} percent")
print(f"s off by 20 percent: D up {100 * nonuniform:.2f} percent")
print(f"Model dopant f = {f_m:.2f}, s decays {s_start:.0f} to 1:")
print(f"initial D/D* = {f_m * s_start + (1 - f_m) / s_start:.2f}")
print(f"retarded below s = {(1 - f_m) / f_m:.1f}")
print(f"duration = {duration:.3f} decay times")
print(f"share of time retarded = {100 * retarded:.1f} percent")
print(f"time-averaged D/D* = {average:.3f}")
print(f"Observed D/D* = {r_obs:.2f} needs f <= {f_low:.4f}")
print(f"  or f >= {f_high:.4f}")
print("PASS")
```

Running it gives:

```
Minimum D/D* and its s: formula | kinetic model (no unit)
f=0.02: D/D* 0.2800 | 0.2801; s 7.0000 | 6.9991
f=0.50: D/D* 1.0000 | 1.0000; s 1.0000 | 0.9999
f=0.95: D/D* 0.4359 | 0.4360; s 0.2294 | 0.2294
s=10, v=1, f=0.95: additive law D/D* = 9.550
  kinetics without cross reactions = 9.549
  kinetics with cross reactions = 5.989
s*v=2, no cross reactions: minimum D/D* = 0.6166
Slab, s from s_min*e to s_min/e: C max/min = 1.543
Recombination from s=1000, v=1: final s = 900.11
  final product s*v = 1.000000
Phosphorus marker in silicon, rough inputs:
T = 1273 K, kT = 0.1097 eV, f = 0.95
D* = 1.0e-14 cm2/s, anneal = 3600 s
C_I* = 1.0e+12, C_V* = 1.0e+14 cm^-3
D_I = 5.0e-06, D_V = 1.0e-07 cm2/s
capture radius = 0.5 nm, marker depth = 3000 nm
doping = 1.0e+17, n_i = 1.0e+19 cm^-3
lattice sites = 5.0e+22 cm^-3
pair binding = 1.0 eV, pair sites = 4
s_min = 0.2294, v = 4.359, D/D* = 0.4359
D at minimum = 4.359e-15 cm2/s
C_I = 2.294e+11, C_V = 4.359e+14 cm^-3
retardation window: s from 0.0526 to 1
spread sqrt(2Dt): equilibrium 84.9 nm
spread sqrt(2Dt): at minimum 56.0 nm
Neglected effects for the marker:
if f = 0.90: minimum D/D* = 0.6000 at s = 0.3333
if f = 0.99: minimum D/D* = 0.1990 at s = 0.1005
recombination coefficient k = 3.204e-12 cm3/s
recombination time, no barrier = 7.16e-04 s
recovery length, no barrier = 591 nm
barrier making that length the depth = 0.36 eV
recombination time at that barrier = 1.85e-02 s
paired dopant fraction = 3.2e-04
n/n_i - 1 = 0.50 percent
s off by 20 percent: D up 1.67 percent
Model dopant f = 0.02, s decays 1000 to 1:
initial D/D* = 20.00
retarded below s = 49.0
duration = 6.908 decay times
share of time retarded = 56.3 percent
time-averaged D/D* = 3.034
Observed D/D* = 0.30 needs f <= 0.0230
  or f >= 0.9770
PASS
```
